# Exchange constant of the RAl₂ series from paramagnetic resistivity

## The task

Five samples, GdAl₂ to ErAl₂, have had their resistivity read at two temperatures in the paramagnetic state. The readings below were made for this exercise and rounded to whole nΩ m.

| Compound | ρ at 300 K (nΩ m) | ρ at 400 K (nΩ m) |
|---|---|---|
| GdAl₂ | 861 | 974 |
| TbAl₂ | 693 | 799 |
| DyAl₂ | 589 | 703 |
| HoAl₂ | 509 | 617 |
| ErAl₂ | 451 | 560 |

Two independent errors are part of the made-up data:

- Each reading has a standard error $\sigma_r$ of 2 nΩ m, rounding included.
- Each sample has a relative standard error $\sigma_g$ of 0.5 percent in its geometry factor (cross-section over contact spacing). It multiplies both readings of that sample by the same factor.

Find the strength $|G|$ of the contact exchange between conduction electrons and 4f spins, the residual resistivity $\rho_0$ and the phonon slope $c$, each with its standard error.

## Model and conventions

The exchange energy of a conduction electron at $\mathbf r$ with the ions at $\mathbf R_i$ is

$$H=-G\sum_i\delta(\mathbf r-\mathbf R_i)\,\mathbf s\cdot\mathbf S_i .$$

Spins are in units of $\hbar$, and $\mathbf s=\boldsymbol\sigma/2$ is the electron spin. $G$ is an energy times a volume, and $G>0$ favours parallel spins. Formulas are in SI units, with $e$ the elementary charge.

The premises are:

- The conduction electrons are free, degenerate and unpolarised, with the free-electron mass $m$.
- There are $N$ R ions per volume and $z$ conduction electrons per R ion, so $n=zN$ and $k_F=(3\pi^2zN)^{1/3}$.
- Each R ion is trivalent and stays in its Hund's-rule ground multiplet, whose $2J+1$ states are degenerate and equally populated.
- Different ions are uncorrelated.
- Scattering is treated in the Born approximation, and the rates from spins, phonons and static disorder add.
- $G$, $N$, $z$, $\rho_0$ and $c$ are common to the series, and the phonon part is $cT$.

## Step 1: the spin of each ion

Let the 4f shell hold $7+p$ electrons, with $p=0$ for Gd and $p=4$ for Er. Hund's rules leave $7-p$ unpaired spins, so $S=(7-p)/2$. The $p$ electrons beyond the half-filled shell occupy orbitals with $m_l=3,2,\dots$, which gives

$$L=3p-\frac{p(p-1)}2=\frac{p(7-p)}2=pS,\qquad J=L+S=(p+1)S .$$

Within one multiplet the Wigner–Eckart theorem makes $\mathbf S$ proportional to $\mathbf J$. With the electron-spin g-factor set to 2, $\mathbf L+2\mathbf S=g\mathbf J$ and $\mathbf L+\mathbf S=\mathbf J$ give $\mathbf S=(g-1)\mathbf J$. The state with $M_J=J=L+S$ has $S_z=S$, hence

$$g-1=\frac SJ=\frac1{p+1}.$$

The quantity that will enter the resistivity is the de Gennes factor

$$x=(g-1)^2J(J+1)=S\left(S+\frac1{p+1}\right).$$

| Ion | $p$ | $S$ | $L$ | $J$ | $g-1$ | $x$ |
|---|---|---|---|---|---|---|
| Gd | 0 | 7/2 | 0 | 7/2 | 1 | 15.75 |
| Tb | 1 | 3 | 3 | 6 | 1/2 | 10.50 |
| Dy | 2 | 5/2 | 5 | 15/2 | 1/3 | 7.08 |
| Ho | 3 | 2 | 6 | 8 | 1/4 | 4.50 |
| Er | 4 | 3/2 | 6 | 15/2 | 1/5 | 2.55 |

## Step 2: the spin-disorder resistivity

Between plane waves normalised in a volume $V$, one ion has the matrix element $-(G/V)\,\mathbf s\cdot\mathbf S_i$ times a phase factor. In the squared sum over ions, cross terms between different ions vanish because $\langle\mathbf S_i\rangle=0$. Cross terms with spin-independent scattering are linear in $\langle\mathbf S_i\rangle$ and vanish too.

For one ion, equal population of the multiplet gives $\langle S_aS_b\rangle$ a symmetric part $\delta_{ab}\,x/3$ and no antisymmetric part. Summed over final electron spins and final ion states, the squared spin factor is therefore

$$\sum_{ab}s_as_b\,\delta_{ab}\frac x3=\frac{\mathbf s^2x}3=\frac x4 .$$

The density of states per volume and spin direction at the Fermi energy is $D=mk_F/(2\pi^2\hbar^2)$. The golden rule with $NV$ ions then gives

$$\frac1\tau=\frac{2\pi}\hbar\,NG^2\,\frac x4\,D=\frac{NG^2mk_F\,x}{4\pi\hbar^3}.$$

A contact interaction scatters equally into all directions, so the transport weight $1-\cos\theta$ averages to 1, and $\tau$ is also the transport time. With $\rho=m/(ne^2\tau)$, $n=k_F^3/(3\pi^2)$ and $E_F=\hbar^2k_F^2/(2m)$,

$$\rho_s=\frac{3\pi NmG^2}{8\hbar e^2E_F}\,(g-1)^2J(J+1)\equiv b\,x .$$

This is the de Gennes–Friedel result. It doesn't depend on temperature under the stated premises, so the whole data set follows

$$\rho_R(T)=\rho_0+cT+b\,x_R .$$

## Step 3: fit the three coefficients

For each compound form the mean $r_R$ of its two readings and their difference $d_R=\rho_R(T_2)-\rho_R(T_1)$. Write $\Delta T=T_2-T_1$, $u_R=x_R-\bar x$ and $Q_x=\sum_Ru_R^2$. Bars denote means over the five compounds, and $\bar T$ is the mean of the two temperatures.

All compounds share the same two temperatures, so the centred variables $u_R$ and $T-\bar T$ are orthogonal over the ten readings. Unweighted least squares then separates into

$$b=\frac{\sum_Ru_Rr_R}{Q_x},\qquad c=\frac{\sum_Rd_R}{5\,\Delta T},\qquad \rho_0=\bar r-c\bar T-b\bar x .$$

The data give $b$ = 31.16 nΩ m per unit of $x$, $c$ = 1.100 nΩ m/K and $\rho_0$ = 38.9 nΩ m.

## Step 4: test the choice of $x$

If the free spin factor $S(S+1)$ replaced $x$, the same fit could be made with a different abscissa. The root-mean-square misfit of the five means $r_R$ is 2.9 nΩ m with $x$ and 16.8 nΩ m with $S(S+1)$.

The standard error of a mean is $\sqrt{\sigma_r^2/2+\sigma_g^2r_R^2}$. It is largest for GdAl₂, where it is 4.8 nΩ m. The misfit with $x$ lies below this value, while the misfit with $S(S+1)$ exceeds three times it. These readings therefore favour the projected spin.

## Step 5: from slope to exchange constant

Solving the slope for $G$ gives

$$|G|=\frac{e\hbar k_F}{m}\sqrt{\frac{4\hbar b}{3\pi N}},\qquad k_F=(3\pi^2zN)^{1/3}.$$

The slope contains $G^2$, so the sign of the exchange stays undetermined. It also contains $G$, $z$ and $N$ in the single combination $|G|\,z^{-1/3}N^{1/6}$. Resistivity data of this kind can't separate the three, and $z$ and $N$ have to come from elsewhere.

Take an assumed ion density $N$ of 16 nm⁻³ and an assumed $z$ of 9. The free-electron Fermi energy is then 10.0 eV, and

$|G|$ = 17.5 eV Å³.

This value belongs to the model with these assumed parameters.

## Step 6: carry the errors through

### Errors of the fitted coefficients

Each coefficient is a weighted sum of readings, $q=\sum_{R,i}w_{Ri}\,\rho_R(T_i)$. Reading errors are independent, whereas a geometry error shifts both readings of a sample together. To first order in the errors,

$$\sigma_q^2=\sigma_r^2\sum_{R,i}w_{Ri}^2+\sigma_g^2\sum_R\Big(\sum_iw_{Ri}\,\rho_R(T_i)\Big)^2 .$$

For the slope in $x$, the weights are $u_R/(2Q_x)$ at both temperatures, so

$$\sigma_b^2=\frac{\sigma_r^2}{2Q_x}+\frac{\sigma_g^2}{Q_x^2}\sum_Ru_R^2r_R^2 .$$

For the phonon slope, the weights are $\pm1/(5\Delta T)$, so

$$\sigma_c^2=\frac1{\Delta T^2}\left(\frac{2\sigma_r^2}5+\frac{\sigma_g^2}{25}\sum_Rd_R^2\right).$$

For the residual resistivity, the weights combine those of $\bar r$, $c$ and $b$:

$$\sigma_{\rho_0}^2=\sigma_r^2\left(\frac1{10}+\frac{\bar x^2}{2Q_x}+\frac{2\bar T^2}{5\Delta T^2}\right)+\sigma_g^2\sum_R\left[r_R\left(\frac15-\frac{\bar xu_R}{Q_x}\right)-\frac{\bar Td_R}{5\Delta T}\right]^2 .$$

| Coefficient | From readings | From geometry | Total |
|---|---|---|---|
| $b$ (nΩ m) | 0.14 | 0.37 | 0.39 |
| $c$ (nΩ m/K) | 0.0126 | 0.0025 | 0.0129 |
| $\rho_0$ (nΩ m) | 4.6 | 2.6 | 5.3 |

Geometry dominates the error of $b$, while reading noise dominates those of $c$ and $\rho_0$. Repeated readings on unchanged contacts average $\sigma_r$ and leave $\sigma_g$ in place. They therefore help $c$ and $\rho_0$ more than $b$.

### Error of the exchange constant

Taking the logarithm of $|G|\propto b^{1/2}z^{1/3}N^{-1/6}$ and differentiating gives

$$\frac{\delta|G|}{|G|}=\frac12\frac{\delta b}b+\frac13\frac{\delta z}z-\frac16\frac{\delta N}N .$$

For independent errors the three terms add in quadrature. Let the assumed standard error of $z$ be 0.5 and that of $N$ be 1 percent. The contributions to the relative error of $|G|$ are:

- from $b$: 0.63 percent
- from $z$: 1.85 percent
- from $N$: 0.17 percent

Together they give 1.96 percent. The term from $z$ is more than twice the term from $b$, so better resistivity data alone can't bring the error of $|G|$ below the share set by $z$ and $N$.

### A residual resistivity that isn't common

Suppose one sample has an extra residual resistivity $\delta_R$. The fit then shifts the slope by

$$\delta b=\frac{u_R}{Q_x}\,\delta_R .$$

GdAl₂ has the largest $|u_R|$ and hence the largest leverage. An assumed excess of 10 nΩ m in that sample raises $b$ by 0.70 nΩ m, which is more than the standard error of $b$ in the table. For $b$, and so for $|G|$, the premise of a common $\rho_0$ thus matters most for the Gd sample.

## Answer

| Parameter | Value | Standard error |
|---|---|---|
| $\lvert G\rvert$ (eV Å³) | 17.5 | 0.3 |
| $\rho_0$ (nΩ m) | 38.9 | 5.3 |
| $c$ (nΩ m/K) | 1.100 | 0.013 |